# Why Time Reversal Forbids Electric Dipoles and Magnetic Quadrupoles in Isolated Levels: verification in Python

```python
"""
Result under test: in an energy level that is one single multiplet |j m>, a
Hermitian rank-k tensor operator A with Theta A Theta^-1 = tau A (component 0)
has zero matrix elements unless tau = (-1)^k, when H commutes with rotations
and with time reversal Theta.  Parity need not be conserved.

Model (hbar = mass = omega = 1): spin-1/2 particle in an isotropic oscillator,
H = p^2/2 + r^2/2 + a L.S + w sigma.p + g sigma.r
  sigma.p : breaks parity, respects time reversal
  sigma.r : breaks parity and time reversal, respects their product
Level studied: p3/2 with one oscillator quantum.  gs = spin g factor.
Operators (component 0): z electric dipole; L_z + gs S_z magnetic dipole;
3z^2 - r^2 electric quadrupole; 2 z L_z + gs (3 z S_z - r.S) magnetic
quadrupole; (r x sigma)_z a time-odd, parity-odd vector.
"""
import numpy as np
from scipy.linalg import expm

# ---- Tensors built from J inside a multiplet: time-reversal sign (-1)^k ----
tensor_count = 0
for two_j in range(1, 7):
    j = two_j / 2
    m = j - np.arange(two_j + 1)
    j_plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    j_minus = j_plus.T
    j_y = (j_plus - j_minus) / 2j
    rotation = expm(-1j * np.pi * j_y)
    for k in range(two_j + 1):
        tensor = np.linalg.matrix_power(j_plus, k)
        for _ in range(k):
            tensor = j_minus @ tensor - tensor @ j_minus
        tensor = tensor / np.linalg.norm(tensor)
        reversed_tensor = rotation @ tensor.conj() @ rotation.conj().T
        assert np.allclose(reversed_tensor, (-1) ** k * tensor, atol=1e-10)
        assert np.allclose(np.diag(tensor)[::-1],
                           (-1) ** k * np.diag(tensor), atol=1e-10)
        assert abs(tensor[0, 0]) > 1e-3      # m = j element never vanishes
        tensor_count += 1

# ---- Oscillator basis: all Cartesian states with at most n_max quanta ----
n_max = 6
dim = n_max + 3                              # margin keeps products exact
lower = np.diag(np.sqrt(np.arange(1, dim)), 1)
x1 = (lower + lower.T) / np.sqrt(2)
p1 = 1j * (lower.T - lower) / np.sqrt(2)
one = np.eye(dim)


def product(ax, ay, az):
    return np.kron(np.kron(ax, ay), az)


quanta = np.add.outer(np.add.outer(np.arange(dim), np.arange(dim)),
                      np.arange(dim)).ravel()
keep = np.where(quanta <= n_max)[0]
unit2 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)


def full(orbital, spin=unit2):
    return np.kron(orbital[np.ix_(keep, keep)], spin)


X, Y, Z = product(x1, one, one), product(one, x1, one), product(one, one, x1)
PX, PY, PZ = product(p1, one, one), product(one, p1, one), product(one, one, p1)
LX = product(one, x1, p1) - product(one, p1, x1)
LY = product(p1, one, x1) - product(x1, one, p1)
LZ = product(x1, p1, one) - product(p1, x1, one)
ZLZ = product(x1, p1, x1) - product(p1, x1, x1)
x2 = x1 @ x1
XX, YY, ZZ = product(x2, one, one), product(one, x2, one), product(one, one, x2)

J = [full(L) + full(np.eye(dim ** 3), s) / 2
     for L, s in ((LX, sx), (LY, sy), (LZ, sz))]
J_z = J[2]
oscillator = np.kron(np.diag(quanta[keep] + 1.5), unit2)
spin_orbit = (full(LX, sx) + full(LY, sy) + full(LZ, sz)) / 2
sigma_r = full(X, sx) + full(Y, sy) + full(Z, sz)
sigma_p = full(PX, sx) + full(PY, sy) + full(PZ, sz)
parity = np.kron(np.diag((-1.0) ** quanta[keep]), unit2)
time_u = np.kron(np.eye(len(keep)), np.array([[0, 1], [-1, 0]]))


def time_reverse(operator):
    """Theta A Theta^-1 with Theta = (i sigma_y) * complex conjugation."""
    return time_u @ operator.conj() @ time_u.T


gs = 4.0
operators = {
    "electric dipole": full(Z),
    "magnetic dipole": full(LZ) + gs * full(np.eye(dim ** 3), sz) / 2,
    "electric quadrupole": full(2 * ZZ - XX - YY),
    "magnetic quadrupole": 2 * full(ZLZ) + gs * (3 * full(Z, sz) - sigma_r) / 2,
    "r x sigma": full(X, sy) - full(Y, sx),
}


def sign_of(transformed, original):
    for sign in (1, -1):
        if np.allclose(transformed, sign * original, atol=1e-10):
            return sign
    raise AssertionError("operator has no definite sign")


def rank_of(operator):
    """Rank from sum_i [J_i,[J_i,A]] = k(k+1) A."""
    total = np.zeros_like(operator)
    for component in J:
        inner = component @ operator - operator @ component
        total = total + component @ inner - inner @ component
    for k in range(5):
        if np.allclose(total, k * (k + 1) * operator, atol=1e-9):
            return k
    raise AssertionError("operator has no definite rank")


signs = {name: (rank_of(A), sign_of(parity @ A @ parity, A),
                sign_of(time_reverse(A), A)) for name, A in operators.items()}
assert sign_of(time_reverse(sigma_p), sigma_p) == 1
assert sign_of(time_reverse(sigma_r), sigma_r) == -1
assert rank_of(sigma_p) == 0 and rank_of(sigma_r) == 0


def hamiltonian(a, w=0.0, g=0.0, field=0.0):
    return (oscillator + a * spin_orbit + w * sigma_p + g * sigma_r
            + field * operators["electric dipole"])


def level(H, first, last):
    """Eigenspace first..last-1, checked to be one isolated degenerate level."""
    energy, vectors = np.linalg.eigh(H)
    assert np.ptp(energy[first:last]) < 1e-10
    assert energy[first] - energy[first - 1] > 1e-2
    assert energy[last] - energy[last - 1] > 1e-2
    return energy[first], vectors[:, first:last]


def stretched(vectors):
    """State of highest m in the level."""
    m_values, mix = np.linalg.eigh(vectors.conj().T @ J_z @ vectors)
    assert abs(m_values[-1] - 1.5) < 1e-9
    return vectors @ mix[:, -1]


def mean(operator, state):
    return np.vdot(state, operator @ state).real


# ---- Selection rules in the isolated p3/2 level ----
a, strength = 0.2, 0.02
gap = 1 - 2 * a
cases = {"none": (0.0, 0.0), "sigma.p": (strength, 0.0),
         "sigma.r": (0.0, strength)}
values, weights, energies, invariance = {}, {}, {}, {}
for case, (w, g) in cases.items():
    energies[case], V = level(hamiltonian(a, w, g), 4, 8)
    state = stretched(V)
    weights[case] = (1 + mean(parity, state)) / 2     # even-parity admixture
    projector = V @ V.conj().T
    invariance[case] = np.linalg.norm(time_reverse(projector) - projector)
    for name, A in operators.items():
        k, pi, tau = signs[name]
        allowed = {"none": pi == 1 and tau == (-1) ** k,
                   "sigma.p": tau == (-1) ** k,
                   "sigma.r": pi * tau == (-1) ** k}[case]
        size = np.linalg.norm(V.conj().T @ A @ V)
        assert (size > 1e-3) if allowed else (size < 1e-10), (case, name)
        values[case, name] = mean(A, state)
assert invariance["none"] < 1e-10 and invariance["sigma.p"] < 1e-10
assert invariance["sigma.r"] > 1e-2
energy_d = level(hamiltonian(a), 8, 12)[0]
assert abs(energy_d - energies["none"] - gap) < 1e-10

# ---- First-order formulas, checked at small coupling (error of order g^2) ----
small = 1e-3
state_r = stretched(level(hamiltonian(a, 0, small), 4, 8)[1])
state_p = stretched(level(hamiltonian(a, small, 0), 4, 8)[1])
first_order = {"z": -1 / gap, "M20": (gs - 2) / gap, "rxs": -4 / gap}
assert np.isclose(mean(operators["electric dipole"], state_r) / small,
                  first_order["z"], rtol=1e-4)
assert np.isclose(mean(operators["magnetic quadrupole"], state_r) / small,
                  first_order["M20"], rtol=1e-4)
assert np.isclose(mean(operators["r x sigma"], state_p) / small,
                  first_order["rxs"], rtol=1e-4)
for state in (state_r, state_p):
    assert np.isclose((1 + mean(parity, state)) / 2,
                      2.5 * (small / gap) ** 2, rtol=1e-4)
# Same quadrupole operator with g factor 2: zero at any coupling strength,
# since the p-d angular factor is proportional to gs - 2.
M20_g2 = 2 * full(ZLZ) + 3 * full(Z, sz) - sigma_r
slope_g2 = mean(M20_g2, state_r) / small
assert abs(slope_g2) < 1e-4


# ---- Stark splitting from energies alone ----
def width(a_value, w, g, field, first, last):
    energy = np.linalg.eigvalsh(hamiltonian(a_value, w, g, field))
    return energy[last - 1] - energy[first]


weak = 1e-5
slope_r = width(a, 0, strength, weak, 4, 8) / weak
assert np.isclose(slope_r, 2 * abs(values["sigma.r", "electric dipole"]),
                  rtol=2e-3)
width_1 = width(a, strength, 0, 1e-3, 4, 8)
width_2 = width(a, strength, 0, 2e-3, 4, 8)
assert abs(width_2 / width_1 - 4) < 0.02

# ---- Extra degeneracy at a = 1/2: p3/2 and d3/2 coincide ----
a_deg = 0.5
energy_deg, V = level(hamiltonian(a_deg), 4, 12)
scalar, mix = np.linalg.eigh(V.conj().T @ sigma_r @ V)
assert np.allclose(np.abs(scalar), np.sqrt(2.5), atol=1e-9)
minus, plus = V @ mix[:, :4], V @ mix[:, 4:]
c = np.sqrt(2.5) / (2 * 1.5 * 2.5)
for sign, W in ((1, plus), (-1, minus)):
    z_block = W.conj().T @ operators["electric dipole"] @ W
    assert np.allclose(z_block, sign * c * (W.conj().T @ J_z @ W), atol=1e-9)
assert np.allclose(time_reverse(plus @ plus.conj().T),
                   minus @ minus.conj().T, atol=1e-9)
dipole_deg = mean(operators["electric dipole"], stretched(plus))
slope_deg = width(a_deg, 0, 0, weak, 4, 12) / weak
assert np.isclose(slope_deg, 2 * dipole_deg, rtol=1e-3)

# ---- Output (oscillator units: hbar = mass = omega = 1) ----
print("Units: energy hbar*omega, length sqrt(hbar/(mass*omega))")
print(f"tensors checked for sign (-1)^k, j = 1/2 to 3: {tensor_count}")
print(f"basis states: {len(oscillator)}, most quanta: {n_max}")
print(f"a = {a}, w or g = {strength}, g factor gs = {gs}")
print(f"energy p3/2, no mixing: {energies['none']:.4f} hbar*omega")
print(f"energy d3/2, no mixing: {energy_d:.4f} hbar*omega")
print(f"gap Delta: {gap:.4f} hbar*omega")
print("Operator signs: rank k, parity pi, time reversal tau")
for name, (k, pi, tau) in signs.items():
    print(f"  {name}: k={k} pi={pi:+d} tau={tau:+d}")
print("Mean values at m=3/2 (oscillator units), by added term")
for name in operators:
    row = [values[case, name] for case in cases]
    row = [0.0 if abs(v) < 1e-10 else v for v in row]
    print(f"  {name}: none {row[0]:.5f}, sigma.p {row[1]:.5f}, "
          f"sigma.r {row[2]:.5f}")
print("  (magnitudes below 1e-10 are printed as zero)")
for case in ("sigma.p", "sigma.r"):
    print(f"even-parity weight, {case}: {weights[case]:.6f}")
print(f"first-order weight: {2.5 * (strength / gap) ** 2:.6f}")
print(f"first-order <z>, sigma.r: {first_order['z'] * strength:.5f} length")
print(f"first-order <M20>, sigma.r: {first_order['M20'] * strength:.5f}")
print(f"first-order <(r x sigma)_z>, sigma.p: "
      f"{first_order['rxs'] * strength:.5f} length")
print(f"Stark width/field, sigma.r: {slope_r:.5f} length")
print(f"Stark width, sigma.p, field 0.001: {width_1:.4e} hbar*omega")
print(f"Stark width, sigma.p, field 0.002: {width_2:.4e} hbar*omega")
print(f"ratio of these widths: {width_2 / width_1:.4f}")
print(f"degenerate case a = {a_deg}: energy {energy_deg:.4f} hbar*omega")
print(f"degenerate case, states in level: {V.shape[1]}")
print(f"degenerate case, c in z = +-c J_z: {c:.5f} length")
print(f"degenerate case, <z> at m=3/2: +-{dipole_deg:.5f} length")
print(f"degenerate case, Stark width/field: {slope_deg:.5f} length")
print("tests ok")
```

Output:

```
Units: energy hbar*omega, length sqrt(hbar/(mass*omega))
tensors checked for sign (-1)^k, j = 1/2 to 3: 27
basis states: 168, most quanta: 6
a = 0.2, w or g = 0.02, g factor gs = 4.0
energy p3/2, no mixing: 2.6000 hbar*omega
energy d3/2, no mixing: 3.2000 hbar*omega
gap Delta: 0.6000 hbar*omega
Operator signs: rank k, parity pi, time reversal tau
  electric dipole: k=1 pi=-1 tau=+1
  magnetic dipole: k=1 pi=+1 tau=-1
  electric quadrupole: k=2 pi=+1 tau=+1
  magnetic quadrupole: k=2 pi=-1 tau=-1
  r x sigma: k=1 pi=-1 tau=-1
Mean values at m=3/2 (oscillator units), by added term
  electric dipole: none 0.00000, sigma.p 0.00000, sigma.r -0.03317
  magnetic dipole: none 3.00000, sigma.p 2.99338, sigma.r 2.99338
  electric quadrupole: none -1.00000, sigma.p -1.00044, sigma.r -1.00177
  magnetic quadrupole: none 0.00000, sigma.p 0.00000, sigma.r 0.06634
  r x sigma: none 0.00000, sigma.p -0.13260, sigma.r 0.00000
  (magnitudes below 1e-10 are printed as zero)
even-parity weight, sigma.p: 0.002757
even-parity weight, sigma.r: 0.002757
first-order weight: 0.002778
first-order <z>, sigma.r: -0.03333 length
first-order <M20>, sigma.r: 0.06667
first-order <(r x sigma)_z>, sigma.p: -0.13333 length
Stark width/field, sigma.r: 0.06634 length
Stark width, sigma.p, field 0.001: 2.2398e-08 hbar*omega
Stark width, sigma.p, field 0.002: 8.9593e-08 hbar*omega
ratio of these widths: 4.0000
degenerate case a = 0.5: energy 2.7500 hbar*omega
degenerate case, states in level: 8
degenerate case, c in z = +-c J_z: 0.21082 length
degenerate case, <z> at m=3/2: +-0.31623 length
degenerate case, Stark width/field: 0.63246 length
tests ok
```
